# Ochkur Exchange Cross Section for Singlet-to-Triplet Excitation of Helium by Fast Electrons: verification in Python

```python
# Result under test: electron-impact excitation of helium 1^1S -> 2^3S.
# The direct first Born amplitude vanishes; the Ochkur exchange amplitude
#   G = -(2/ki^2) F(K),  F(K) = <phi_f| exp(i K.r1) |phi_i>,
# gives sigma -> 3 pi J / E^3 (atomic units), J = integral of F^2 K dK.
# ki, kf: projectile momenta before and after; K = ki - kf; E = ki^2/2.
# The magnetic field of the projectile, acting on the target spins, gives
# the energy-independent 8 pi L / c^4, L = integral of F^2 dK / K.
# Atomic units inside; eV and angstrom in the printed numbers.
from types import SimpleNamespace
import numpy as np
from scipy import constants, linalg, special
from scipy.integrate import simpson
from pyscf import gto, dft

HARTREE = constants.value('Hartree energy in eV')
BOHR = constants.value('Bohr radius') * 1e10
LIGHT = 1.0 / constants.fine_structure
pi = np.pi


def solve_helium(max_l):
    """Lowest three L=0 states; permutation symmetry is NOT imposed."""
    families = [(0, 0.02, 13), (1, 0.08, 7), (2, 0.2, 5)]
    shells = [[l, [start * 2.6**n, 1.0]] for l, start, count in families
              if l <= max_l for n in range(count)]
    mol = gto.M(atom='He 0 0 0', basis={'He': shells}, verbose=0)
    overlap = mol.intor('int1e_ovlp')
    kinetic = mol.intor('int1e_kin')
    core = kinetic + mol.intor('int1e_nuc')
    size = overlap.shape[0]
    shell_l = np.array([mol.bas_angular(i) for i in range(mol.nbas)])
    shell_exp = np.array([mol.bas_exp(i)[0] for i in range(mol.nbas)])
    first = mol.ao_loc_nr()
    pairs = []
    for i in range(mol.nbas):
        for j in range(mol.nbas):
            if shell_l[i] == shell_l[j]:
                pair = np.zeros((size, size))
                for m in range(2 * shell_l[i] + 1):
                    pair[first[i] + m, first[j] + m] = 1.0
                pairs.append(pair / np.sqrt(2 * shell_l[i] + 1))
    pairs = np.array(pairs)
    flat = pairs.reshape(len(pairs), -1)
    repulsion = mol.intor('int2e').reshape((size,) * 4)
    repulsion = repulsion.transpose(0, 2, 1, 3).reshape(size**2, size**2)
    one_body = core @ pairs @ overlap + overlap @ pairs @ core
    h_pairs = one_body.reshape(len(pairs), -1) + flat @ repulsion
    s_pairs = (overlap @ pairs @ overlap).reshape(len(pairs), -1)
    h_mat, s_mat = flat @ h_pairs.T, flat @ s_pairs.T
    energy, vec = linalg.eigh((h_mat + h_mat.T) / 2, (s_mat + s_mat.T) / 2,
                              subset_by_index=[0, 2])
    states = np.tensordot(vec.T, pairs, axes=1)
    width = 2 * shell_l + 1
    return SimpleNamespace(mol=mol, overlap=overlap, kinetic=kinetic,
                           energy=energy, states=states,
                           ao_l=np.repeat(shell_l, width),
                           ao_exp=np.repeat(shell_exp, width))


def transition_density(atom, final, electron):
    f, i = atom.states[final], atom.states[0]
    if electron == 1:
        return f @ atom.overlap @ i.T
    return f.T @ atom.overlap @ i


def form_factor(atom, density, transfers):
    """Matrix element of exp(iK.r) between L=0 states, Gaussian closed form."""
    total_exp = atom.ao_exp[:, None] + atom.ao_exp[None, :]
    l = atom.ao_l[:, None]
    weighted = density * atom.overlap
    out = []
    for K in np.atleast_1d(transfers):
        x = K * K / (4 * total_exp)
        poly = 1 - l * x / 1.5 + l * (l - 1) * x * x / 7.5
        out.append(np.sum(weighted * np.exp(-x) * poly))
    return np.array(out)


helium = solve_helium(2)
helium_s = solve_helium(0)

# --- the states: exchange parity and virial theorem
for n, parity in enumerate((1, -1, 1)):
    phi = helium.states[n]
    swapped = np.sum(phi * (helium.overlap @ phi.T @ helium.overlap))
    assert abs(swapped - parity) < 1e-6
    kin = np.sum(phi * (helium.kinetic @ phi @ helium.overlap
                        + helium.overlap @ phi @ helium.kinetic))
    assert abs(helium.energy[n] / kin + 1) < 2e-3

# --- direct amplitude: zero for 2^3S, not for the control state 2^1S
dens = transition_density(helium, 1, 1)
dens_second = transition_density(helium, 1, 2)
dens_singlet = (transition_density(helium, 2, 1)
                + transition_density(helium, 2, 2))
K_test = np.array([0.5, 1.0, 2.0])
direct_triplet = np.max(np.abs(form_factor(helium, dens + dens_second, K_test)))
direct_singlet = np.max(np.abs(form_factor(helium, dens_singlet, K_test)))
F_test = form_factor(helium, dens, K_test)
assert direct_triplet < 1e-6
assert direct_singlet > 1e-2 and np.max(np.abs(F_test)) > 1e-2

# --- F from three-dimensional quadrature, and its small-K limit
grid = dft.gen_grid.Grids(helium.mol)
grid.atom_grid = {'He': (120, 590)}
grid.prune = None
grid.build()
ao = helium.mol.eval_gto('GTOval_sph', grid.coords)
rho = np.sum((ao @ dens) * ao, axis=1)
for K, value in zip(K_test, F_test):
    numeric = np.sum(grid.weights * rho * np.cos(K * grid.coords[:, 2]))
    assert abs(numeric - value) < 5e-5
r2 = np.sum(dens * helium.mol.intor('int1e_r2'))
small = form_factor(helium, dens, 0.02)[0]
assert abs(small / (-0.02**2 * r2 / 6) - 1) < 5e-3

# --- spin sums in the eight-dimensional space of three electron spins
singlet = np.array([[0, 1], [-1, 0]]) / np.sqrt(2)
triplets = np.array([[[1, 0], [0, 0]], [[0, 0], [0, 1]],
                     np.array([[0, 1], [1, 0]]) / np.sqrt(2)])
sigma_n = 0.6 * np.array([[0, 1], [1, 0]]) + 0.8 * np.array([[1, 0], [0, -1]])
exchange_sum = magnetic_sum = interference = 0.0
for chi in np.eye(2):
    start = np.einsum('a,bc->abc', chi, singlet)
    # the second exchange integral is minus the first: phi_f is antisymmetric
    exch = -(start.transpose(1, 0, 2) - start.transpose(2, 1, 0))
    magn = (np.einsum('bx,axc->abc', sigma_n, start)
            - np.einsum('cx,abx->abc', sigma_n, start))
    amp_e = np.einsum('mbc,abc->ma', triplets, exch)
    amp_m = np.einsum('mbc,abc->ma', triplets, magn)
    exchange_sum += np.sum(amp_e**2) / 2
    magnetic_sum += np.sum(amp_m**2) / 2
    interference += np.sum(amp_e * amp_m) / 2
assert abs(exchange_sum - 3) < 1e-12 and abs(magnetic_sum - 4) < 1e-12
assert abs(interference) < 1e-12

# --- Fourier transform of the field r/r^3 is 4 pi/K in size: radial part is 1
x = np.linspace(0, 4000, 400001)
damped = simpson(special.spherical_jn(1, x) * np.exp(-0.005 * x), x=x)
assert abs(damped - 1) < 0.02      # the damping factor costs about 0.008

# --- cross sections by quadrature over the scattering angle
node, weight = np.polynomial.legendre.leggauss(300)
node, weight = (node + 1) / 2, weight / 2
theta = pi * node**3
solid = 2 * pi * np.sin(theta) * 3 * pi * node**2 * weight


def kinematics(E, gap):
    ki, kf = np.sqrt(2 * E), np.sqrt(2 * (E - gap))
    K = np.sqrt((ki - kf)**2 + 4 * ki * kf * np.sin(theta / 2)**2)
    return ki, kf, K


gap = helium.energy[1] - helium.energy[0]
gap_singlet = helium.energy[2] - helium.energy[0]


def sigma_ochkur(E, atom=helium, density=dens):
    ki, kf, K = kinematics(E, atom.energy[1] - atom.energy[0])
    G = -2 / ki**2 * form_factor(atom, density, K)
    return exchange_sum * kf / ki * np.sum(solid * G**2)


def sigma_magnetic(E):
    ki, kf, K = kinematics(E, gap)
    cross = ki * kf * np.sin(theta)
    amp = 2 / K**2 * cross / (2 * LIGHT**2) * form_factor(helium, dens, K)
    return magnetic_sum * kf / ki * np.sum(solid * amp**2)


def sigma_direct_singlet(E):
    ki, kf, K = kinematics(E, gap_singlet)
    amp = -2 / K**2 * form_factor(helium, dens_singlet, K)
    return kf / ki * np.sum(solid * amp**2)


K_nodes, K_weights = 25 * node**2, 50 * node * weight
F_nodes = form_factor(helium, dens, K_nodes)
J = np.sum(K_weights * F_nodes**2 * K_nodes)
L = np.sum(K_weights * F_nodes**2 / K_nodes)
dens_s = transition_density(helium_s, 1, 1)
J_s = np.sum(K_weights * form_factor(helium_s, dens_s, K_nodes)**2 * K_nodes)


def cube_law(E):
    return 3 * pi * J / E**3


plateau = 8 * pi * L / LIGHT**4
E1, E2, E30 = (v / HARTREE for v in (1000, 2000, 30000))
exponent = -np.log(sigma_ochkur(E2) / sigma_ochkur(E1)) / np.log(2)
assert abs(exponent - 3) < 0.01
assert abs(sigma_ochkur(E1) / cube_law(E1) - 1) < 0.01
assert abs(sigma_magnetic(E30) / plateau - 1) < 0.02
E_cross = (3 * LIGHT**4 * J / (8 * L))**(1 / 3)
assert abs(sigma_magnetic(E_cross) / sigma_ochkur(E_cross) - 1) < 0.03

# --- full first-order exchange (post form) with s-type wavefunctions
expo = helium_s.ao_exp
norm = (2 * expo / pi)**0.75
ea, ec = expo[:, None], expo[None, :]


def inverse_square_average(s, Q):
    """Integral over all q of exp(-s|q-Q|^2)/q^2."""
    return 2 * pi**1.5 * special.dawsn(np.sqrt(s) * Q) / (s * Q)


q, mu = 12 * node[:, None], 2 * node[None, :] - 1
brute = np.sum(12 * weight[:, None] * 2 * weight[None, :] * 2 * pi
               * np.exp(-0.7 * (q**2 + 1.3**2 - 2 * q * 1.3 * mu)))
assert abs(brute / inverse_square_average(0.7, 1.3) - 1) < 1e-8


def repulsion_term(ki, kf, K):
    """Exchange integral of 1/r01 for one momentum transfer K."""
    s = 1 / (4 * ea) + 1 / (4 * ec)
    wa, wc = ec / (ea + ec), ea / (ea + ec)
    Q = np.sqrt(np.maximum(wa * ki**2 + wc * kf**2 - wa * wc * K**2, 1e-12))
    gauss = (norm[:, None] * norm[None, :] * (pi**2 / (ea * ec))**1.5
             * np.exp(-K**2 / (4 * (ea + ec))) / (2 * pi**2))
    return np.sum(dens_s * gauss * inverse_square_average(s, Q))


t_grid = np.linspace(0, 1, 8001)
r_grid = 25 * t_grid**2
potential = (-2 + special.erf(np.sqrt(ea + ec)[:, :, None] * r_grid))
potential = potential * helium_s.overlap[:, :, None]
orbitals = norm[:, None] * np.exp(-expo[:, None] * r_grid**2)


def remaining_terms(ki, kf):
    """Exchange integral of -2/r0 + 1/r02; the same at every angle."""
    fourier = norm * (pi / expo)**1.5 * np.exp(-ki**2 / (4 * expo))
    left = fourier @ helium_s.states[1]
    seen = np.einsum('b,bdr->dr', left, potential)
    radial = np.sum(orbitals * (helium_s.states[0] @ seen), axis=0)
    return 4 * pi / kf * simpson(np.sin(kf * r_grid) * radial * 50 * t_grid,
                                 x=t_grid)


gap_s = helium_s.energy[1] - helium_s.energy[0]


def sigma_first_order(E):
    ki, kf, K = kinematics(E, gap_s)
    rest = remaining_terms(ki, kf)
    G = np.array([-(repulsion_term(ki, kf, v) + rest) / (2 * pi) for v in K])
    return exchange_sum * kf / ki * np.sum(solid * G**2)


F_one = form_factor(helium_s, dens_s, 1.0)[0]
errors = []
for ki in (30.0, 60.0):
    kf = np.sqrt(ki**2 - 2 * gap_s)
    errors.append(repulsion_term(ki, kf, 1.0) / (4 * pi * F_one / ki**2) - 1)
error_power = np.log(abs(errors[0] / errors[1])) / np.log(2)
assert abs(errors[1]) < 0.02 and abs(error_power - 2) < 0.3
rest_values = [remaining_terms(k, np.sqrt(k * k - 2 * gap_s)) for k in (8., 24.)]
rest_power = np.log(abs(rest_values[0] / rest_values[1])) / np.log(3)
assert abs(rest_power - 6) < 0.8   # finite k and a Gaussian-built cusp

energies = [100, 300, 1000, 3000, 10000, 30000]
table = []
for ev in energies:
    E = ev / HARTREE
    ochkur = sigma_ochkur(E)
    ratio = sigma_first_order(E) / sigma_ochkur(E, helium_s, dens_s)
    table.append((ev, ochkur, cube_law(E), ratio, sigma_magnetic(E) / ochkur))
assert abs(table[-1][3] - 1) < 0.05

# --- helium gas in variable-pressure electron-beam lithography
pressure, temperature, path_mm = 1.0, 300.0, 10.0
density_A = (pressure * constants.torr
             / (constants.k * temperature) * 1e-30)
column = density_A * path_mm * 1e7
area = BOHR**2
primary_exchange = column * table[-1][1] * area
primary_magnetic = column * sigma_magnetic(E30) * area
slow = column * table[0][1] * area
rest_energy = constants.m_e * constants.c**2 / constants.e

print('HELIUM STATES (CI, s p d Gaussian basis)')
for name, value in zip(('1^1S', '2^3S', '2^1S'), helium.energy):
    print(f'energy {name}: {value * HARTREE:.3f} eV')
print(f'excitation energy 2^3S: {gap * HARTREE:.3f} eV')
print(f'largest direct form factor, 2^3S: {direct_triplet:.1e}')
print(f'largest direct form factor, 2^1S: {direct_singlet:.4f}')
for K_A in (1.0, 2.0, 4.0):
    value = abs(form_factor(helium, dens, K_A * BOHR)[0])
    print(f'|F| at K = {K_A:.0f} 1/angstrom: {value:.5f}')
print(f'spin sums, exchange and magnetic: {exchange_sum:.3f}, {magnetic_sum:.3f}')
print(f'J (atomic units): {J:.6f}')
print(f'J with s functions only (atomic units): {J_s:.6f}')
print(f'L (dimensionless): {L:.6f}')
print(f'sigma*E^3 limit: {3 * pi * J * area * HARTREE**3:.4g} angstrom^2 eV^3')
print(f'fall-off exponent, 1 to 2 keV: {exponent:.5f}')
print(f'power of 1/k in Ochkur error at fixed K: {error_power:.3f}')
print(f'power of 1/k in remaining terms: {rest_power:.3f}')
print('CROSS SECTIONS 2^3S (angstrom^2)')
print('E(eV) Ochkur cube-law first-order/Ochkur magnetic/Ochkur')
for ev, ochkur, law, ratio, magnetic in table:
    print(f'{ev:6d} {ochkur * area:.3e} {law * area:.3e} '
          f'{ratio:.4f} {magnetic:.3e}')
print(f'magnetic plateau: {plateau * area:.3e} angstrom^2')
print(f'exchange = magnetic at: {E_cross * HARTREE:.0f} eV')
print(f'direct Born 2^1S at 1000 eV: {sigma_direct_singlet(E1) * area:.3e}'
      ' angstrom^2')
print('GAS EXAMPLE')
print(f'pressure {pressure:.0f} Torr, {temperature:.0f} K, path {path_mm:.0f} mm')
print(f'gas density: {density_A:.3e} 1/angstrom^3')
print(f'atoms per area along path: {column:.3f} 1/angstrom^2')
print(f'2^3S per 30 keV electron, exchange: {primary_exchange:.2e}')
print(f'2^3S per 30 keV electron, magnetic: {primary_magnetic:.2e}')
print(f'2^3S per 100 eV electron, same path: {slow:.2e}')
print('100 eV yield / 30 keV yield (exchange + magnetic, no cascades): '
      f'{slow / (primary_exchange + primary_magnetic):.2e}')
print(f'kinetic/rest energy at 30 keV: {30000 / rest_energy:.4f}')
for ev in (100, 1000, 30000):
    print(f'distortion measure 2/k at {ev} eV: '
          f'{2 / np.sqrt(2 * ev / HARTREE):.3f}')
print('success')
```

Output:

```
HELIUM STATES (CI, s p d Gaussian basis)
energy 1^1S: -78.986 eV
energy 2^3S: -59.190 eV
energy 2^1S: -58.392 eV
excitation energy 2^3S: 19.797 eV
largest direct form factor, 2^3S: 1.0e-12
largest direct form factor, 2^1S: 0.1253
|F| at K = 1 1/angstrom: 0.03705
|F| at K = 2 1/angstrom: 0.09587
|F| at K = 4 1/angstrom: 0.11408
spin sums, exchange and magnetic: 3.000, 4.000
J (atomic units): 0.074849
J with s functions only (atomic units): 0.076893
L (dimensionless): 0.017834
sigma*E^3 limit: 3980 angstrom^2 eV^3
fall-off exponent, 1 to 2 keV: 2.99976
power of 1/k in Ochkur error at fixed K: 2.010
power of 1/k in remaining terms: 5.872
CROSS SECTIONS 2^3S (angstrom^2)
E(eV) Ochkur cube-law first-order/Ochkur magnetic/Ochkur
   100 3.678e-03 3.980e-03 4.8619 6.896e-08
   300 1.466e-04 1.474e-04 1.0234 2.191e-06
  1000 3.980e-06 3.980e-06 0.9506 8.682e-05
  3000 1.474e-07 1.474e-07 1.0174 2.391e-03
 10000 3.980e-09 3.980e-09 1.0114 8.916e-02
 30000 1.474e-10 1.474e-10 1.0045 2.412e+00
magnetic plateau: 3.559e-10 angstrom^2
exchange = magnetic at: 22363 eV
direct Born 2^1S at 1000 eV: 2.161e-03 angstrom^2
GAS EXAMPLE
pressure 1 Torr, 300 K, path 10 mm
gas density: 3.219e-08 1/angstrom^3
atoms per area along path: 3.219 1/angstrom^2
2^3S per 30 keV electron, exchange: 4.75e-10
2^3S per 30 keV electron, magnetic: 1.14e-09
2^3S per 100 eV electron, same path: 1.18e-02
100 eV yield / 30 keV yield (exchange + magnetic, no cascades): 7.31e+06
kinetic/rest energy at 30 keV: 0.0587
distortion measure 2/k at 100 eV: 0.738
distortion measure 2/k at 1000 eV: 0.233
distortion measure 2/k at 30000 eV: 0.043
success
```
